**Fermi-Dirac thermionic emission and its dilogarithm**

The program tests $J=-A^*T^2\,\mathrm{Li}_2(-X)$ with $X=e^{-\phi/kT}$, where $J$ is the one-way current density, $A^*$ the Richardson constant, $T$ the temperature and $\phi$ the barrier height above the emitter's Fermi level. It asserts that a direct integral over three-dimensional momentum, with silicon's anisotropic masses, agrees with the dilogarithm for barriers above, at and below the Fermi level. Further assertions cover the leading relative correction $-X/4$ and its error bounds, the inversion formula, the net current, and the conductance correction $-X/2$. The formulas for image lowering, tunnelling exponent, step reflection, nonparabolicity and emission velocity are also compared with separate calculations. For a rough 0.30 eV erbium-silicide barrier on n-type silicon at 300 K, the output gives about 203 A/cm² and a statistical correction of $-2.3\times10^{-6}$. The correction reaches $-1$ percent at $\phi=3.20\,kT$ and $-3.4$ percent for a 0.05 eV barrier at 300 K. Separate rough estimates of neglected effects for the 0.30 eV contact range from a 2.6 percent change in the current to a factor of about five, far more than the statistical correction. The tunnelling estimate assumes a sharp triangular barrier, and the reflection estimate neglects the transverse energy in the metal; both numbers depend strongly on these simplifications.

## Numerical verification

```python
# Result under test: one-way thermionic current with Fermi-Dirac statistics,
#   J = A* T^2 S(eta),  S(eta) = -Li2(-x),  x = exp(-eta),  eta = phi/kT,
# and J/(A* T^2 x) - 1 = -x/4 + O(x^2) for small x.
# phi: barrier top minus emitter Fermi level; A*: Richardson constant;
# T: temperature; k: Boltzmann constant; q: elementary charge.
# Example: rough parameters of an erbium-silicide contact on n-type (100) Si.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 30
q, k, h, hbar = const.e, const.k, const.h, const.hbar
m0, eps0 = const.m_e, const.epsilon_0


def S_mp(eta):
    return mp.re(-mp.polylog(2, -mp.exp(-mp.mpf(eta))))


def S(eta):
    return float(S_mp(eta))


def relative_correction(eta):
    return float(S_mp(eta) * mp.exp(mp.mpf(eta)) - 1)


def S_quadrature(eta):
    eta = mp.mpf(eta)
    return mp.quad(lambda e: e / (mp.exp(e + eta) + 1),
                   [0, 2, 5, 10, 20, 40, 100])


# Rough input parameters
phi_eV = 0.30
low_phi_eV = 0.05
ml, mt = 0.92, 0.19             # silicon masses / m0
eps_r = 11.7
field_MVcm = 0.05
breakdown_MVcm = 0.3
metal_depth_eV = 5.0            # metal band bottom below Fermi level
alpha_per_eV = 0.5             # nonparabolicity
v_drift = 1.0e5                # m/s, saturated drift velocity
T = 300.0
kT = k * T
kT_eV = kT / q
eta0 = phi_eV / kT_eV
field = field_MVcm * 1e8        # V/m

# Valleys: number, normal mass, two transverse masses, all in m0
valleys = [(2, ml, mt, mt), (4, mt, ml, mt)]
A_free = 4 * np.pi * q * m0 * k**2 / h**3
weights = [n * np.sqrt(my * mz) for n, mx, my, mz in valleys]
mass_factor = sum(weights)
A_star = A_free * mass_factor

# Direct momentum integral of the outgoing flux, in SI units
nodes, node_weights = np.polynomial.legendre.leggauss(60)
u = 3.5 * (nodes + 1)
wu = 3.5 * node_weights
ux, uy, uz = u[:, None, None], u[None, :, None], u[None, None, :]


def flux_from_momentum(eta, masses):
    scale = [np.sqrt(2 * m * m0 * kT) for m in masses]
    occupation = 1 / (np.exp(ux**2 + uy**2 + uz**2 + eta) + 1)
    integral = 4 * np.einsum('i,j,k,ijk->', wu * u, wu, wu, occupation)
    velocity_scale = scale[0] / (masses[0] * m0)
    return 2 * q / h**3 * np.prod(scale) * velocity_scale * integral


for eta in (-2.0, 0.0, 1.0, eta0):
    direct = sum(v[0] * flux_from_momentum(eta, v[1:]) for v in valleys)
    assert abs(direct / (A_star * T**2 * S(eta)) - 1) < 1e-8

# Transverse integral gives the logarithmic supply function
for a in (-1.0, 0.5, 4.0):
    transverse = quad(lambda s: 1 / (np.exp(a + s) + 1), 0, 60,
                      epsabs=1e-12)[0]
    assert abs(transverse - np.log1p(np.exp(-a))) < 1e-9

# Leading correction and its rigorous error bounds, from quadrature
for eta in (0, 1, 3, 8):
    x = mp.exp(-mp.mpf(eta))
    rel = S_quadrature(eta) / x - 1
    assert -x / 4 < rel < -x / 4 + x**2 / 9
x = mp.exp(-12)
assert abs((S_quadrature(12) / x - 1) / x + mp.mpf(1) / 4) < 1e-5

# Energy dependence of the n-th occupation term: a gas at T/n
for n in (1, 2, 3):
    term = quad(lambda e: e * np.exp(-n * e), 0, 80)[0]
    assert abs(term - 1 / n**2) < 1e-8

# Fermi-level crossing and a barrier top below the Fermi level
assert abs(S_quadrature(0) - mp.pi**2 / 12) < 1e-12
for eta in (-1, -4):
    inverted = mp.pi**2 / 6 + mp.mpf(eta)**2 / 2 - S_mp(-eta)
    assert abs(S_quadrature(eta) - inverted) < 1e-12


# Net current with blocking factors, and its zero-bias slope
def net_flux(eta, bias):
    def integrand(e):
        f1 = 1 / (np.exp(e + eta) + 1)
        f2 = 1 / (np.exp(e + eta + bias) + 1)
        return e * (f1 * (1 - f2) - f2 * (1 - f1))
    return quad(integrand, 0, 80, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


assert abs(net_flux(1.0, 1.5) - S(1.0) + S(2.5)) < 1e-9
step = 1e-3
for eta in (0.5, 3.0):
    slope = (net_flux(eta, step) - net_flux(eta, -step)) / (2 * step)
    assert abs(slope / np.log1p(np.exp(-eta)) - 1) < 1e-5
eta = 7.0
x = np.exp(-eta)
slope = (net_flux(eta, 0.01) - net_flux(eta, -0.01)) / 0.02
# The finite bias step multiplies the Boltzmann part by sinh(v)/v.
slope /= np.sinh(0.01) / 0.01
assert abs((slope / x - 1) / x + 0.5) < 0.01

# Image-force lowering: maximize the potential energy in eV and nm
image_c = q / (16 * np.pi * eps0 * eps_r) * 1e9
F_nm = field * 1e-9
top = minimize_scalar(lambda d: image_c / d + F_nm * d,
                      bounds=(0.1, 50), method='bounded')
lowering = np.sqrt(q * field / (4 * np.pi * eps0 * eps_r))
assert abs(top.fun / lowering - 1) < 1e-6
image_factor = S(eta0 - lowering / kT_eV) / S(eta0)


# Tunnelling through a sharp triangular barrier, WKB, with exp(-B) used up
# to the top; rounding by the image force makes the ratio smaller
def tunnel_coefficient(mass):
    return 4 * np.sqrt(2 * mass * m0) * kT**1.5 / (3 * hbar * q * field)


depth = 2.0
length = depth * kT / (q * field)
action = quad(lambda s: 2 * length / hbar * np.sqrt(
    2 * mt * m0 * depth * kT * (1 - s)), 0, 1)[0]
assert abs(action / (tunnel_coefficient(mt) * depth**1.5) - 1) < 1e-7
S0 = S(eta0)
tunnel_ratio = 0.0
for weight, valley in zip(weights, valleys):
    b = tunnel_coefficient(valley[1])
    part = quad(lambda w: np.exp(-b * w**1.5)
                * np.logaddexp(0, w - eta0) / S0, 0, 2 * eta0, limit=200)[0]
    tunnel_ratio += weight / mass_factor * part


# Reflection at an abrupt step between a free-electron metal and an
# effective-mass semiconductor. The transverse energy in the metal is
# neglected, although it is large for the four in-plane valleys.
def step_speeds(w, mass):
    v_metal = np.sqrt(2 * ((metal_depth_eV + phi_eV) * q + w * kT) / m0)
    v_semi = np.sqrt(2 * w * kT / (mass * m0))
    return v_metal, v_semi


def step_transmission(w, mass):
    v1, v2 = step_speeds(w, mass)
    return 4 * v1 * v2 / (v1 + v2)**2


v1, v2 = step_speeds(1.0, mt)
r_amp, t_amp = np.linalg.solve([[1, -1], [v1, v2]], [-1, v1])
assert abs(v2 / v1 * t_amp**2 - step_transmission(1.0, mt)) < 1e-12
assert abs(r_amp**2 + v2 / v1 * t_amp**2 - 1) < 1e-12
step_factor = sum(weight / mass_factor * quad(
    lambda w: np.exp(-w) * step_transmission(w, valley[1]), 0, 60,
    limit=200)[0] for weight, valley in zip(weights, valleys))

# Nonparabolic band: E(1 + alpha E) = p^2/(2m), Boltzmann occupation
a_np = alpha_per_eV * kT_eV


def nonparabolic_integrand(p):
    root = np.sqrt(1 + 4 * a_np * p**2)
    energy = (root - 1) / (2 * a_np)
    return p**2 * (2 * p / root) * np.exp(-energy)


nonparabolic = quad(nonparabolic_integrand, 0, 15, limit=200)[0]
assert abs(nonparabolic - 1 - 2 * a_np) < 1e-7

# Carrier density at the barrier top and drift-limited removal
m_dos = (ml * mt**2)**(1 / 3)
Nc = 12 * (2 * np.pi * m_dos * m0 * kT / h**2)**1.5
v_emit = A_star * T**2 / (q * Nc)
v_average = sum(n * np.sqrt(kT / (2 * np.pi * mx * m0))
                for n, mx, my, mz in valleys) / 6
assert abs(v_emit / v_average - 1) < 1e-10
drift_factor = v_drift / (v_drift + v_emit)


def top_density_and_debye(barrier_eV):
    density = Nc * np.exp(-barrier_eV / kT_eV)
    return density, np.sqrt(eps0 * eps_r * kT / (q**2 * density))


# Worked numbers
print(f"Barrier (rough): {phi_eV:.2f} eV")
print(f"Silicon masses (rough): ml={ml:.2f}, mt={mt:.2f} m0")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Interface field: {field_MVcm:.2f} MV/cm")
print(f"Free-electron A: {A_free*1e-4:.2f} A/(cm2 K2)")
print(f"Sum of valley mass factors: {mass_factor:.3f}")
print(f"Silicon A*: {A_star*1e-4:.1f} A/(cm2 K2)")
for temp in (300.0, 400.0):
    e = phi_eV * q / (k * temp)
    x = np.exp(-e)
    J_R = A_star * temp**2 * x * 1e-4
    J_FD = A_star * temp**2 * S(e) * 1e-4
    rho = k * temp / (q * A_star * temp**2 * np.log1p(x)) * 1e4
    print(f"T={temp:.0f} K: kT={k*temp/q:.5f} eV, phi/kT={e:.3f}, x={x:.4e}")
    print(f"  Richardson J: {J_R:.5g} A/cm2")
    print(f"  Fermi-Dirac J: {J_FD:.5g} A/cm2")
    print(f"  relative correction: {relative_correction(e):.4e}")
    print(f"  leading term -x/4: {-x/4:.4e}")
    print(f"  contact resistivity: {rho:.3e} ohm cm2")

print("Table: phi/kT, S, S/x-1, -x/4 (dimensionless)")
for e in (10, 5, 3, 2, 1, 0, -2):
    print(f"  {e:3d} {S(e):.5e} {relative_correction(e):+.5e} "
          f"{-np.exp(-e)/4:+.5e}")
eta_one = brentq(lambda e: relative_correction(e) + 0.01, 1, 8)
print(f"1 percent correction at phi/kT: {eta_one:.3f}")
print(f"  barrier at 300 K: {eta_one*kT_eV:.4f} eV")
e_low = low_phi_eV / kT_eV
print(f"Low barrier: {low_phi_eV:.2f} eV, phi/kT={e_low:.3f} at 300 K")
print(f"  Richardson J: {A_star*T**2*np.exp(-e_low)*1e-4:.4e} A/cm2")
print(f"  Fermi-Dirac J: {A_star*T**2*S(e_low)*1e-4:.4e} A/cm2")
print(f"  relative correction: {100*relative_correction(e_low):.3f} %")
print(f"  leading term -x/4: {-25*np.exp(-e_low):.3f} %")

print("Neglected effects at 300 K, separate estimates:")
print(f"  image lowering: {lowering:.4f} eV, J factor {image_factor:.2f}")
print(f"  sharp-triangle WKB tunnelling / thermionic J: {tunnel_ratio:.2f}")
print(f"  metal band depth (rough): {metal_depth_eV:.1f} eV")
print(f"  abrupt-step J factor (no metal transverse energy): {step_factor:.2f}")
print(f"  two valleys only, J factor: {2*mt/mass_factor:.3f}")
print(f"  nonparabolicity (rough): {alpha_per_eV:.1f} /eV")
print(f"  nonparabolic J change: {100*(nonparabolic-1):+.2f} %")
print(f"  emission velocity: {v_emit*100:.2e} cm/s")
print(f"  drift velocity (rough): {v_drift*100:.1e} cm/s")
print(f"  drift-limited J factor: {drift_factor:.2f}")
print(f"  barrier 0.01 eV lower, J factor: {S(eta0-0.01/kT_eV)/S0:.3f}")
for barrier in (phi_eV, low_phi_eV):
    density, debye = top_density_and_debye(barrier)
    print(f"  {barrier:.2f} eV: Boltzmann n={density*1e-6:.2e} cm-3, "
          f"Debye {debye*1e9:.3g} nm")
print(f"  field / rough breakdown field ({breakdown_MVcm:.1f} MV/cm): "
      f"{field_MVcm/breakdown_MVcm:.2f}")
print("tests ok")
```

Running it gives:

```
Barrier (rough): 0.30 eV
Silicon masses (rough): ml=0.92, mt=0.19 m0
Relative permittivity (rough): 11.7
Interface field: 0.05 MV/cm
Free-electron A: 120.17 A/(cm2 K2)
Sum of valley mass factors: 2.052
Silicon A*: 246.6 A/(cm2 K2)
T=300 K: kT=0.02585 eV, phi/kT=11.605, x=9.1248e-06
  Richardson J: 202.55 A/cm2
  Fermi-Dirac J: 202.55 A/cm2
  relative correction: -2.2812e-06
  leading term -x/4: -2.2812e-06
  contact resistivity: 1.276e-04 ohm cm2
T=400 K: kT=0.03447 eV, phi/kT=8.703, x=1.6602e-04
  Richardson J: 6551.6 A/cm2
  Fermi-Dirac J: 6551.3 A/cm2
  relative correction: -4.1503e-05
  leading term -x/4: -4.1506e-05
  contact resistivity: 5.262e-06 ohm cm2
Table: phi/kT, S, S/x-1, -x/4 (dimensionless)
   10 4.53994e-05 -1.13498e-05 -1.13500e-05
    5 6.72663e-03 -1.67946e-03 -1.68449e-03
    3 4.91807e-02 -1.21788e-02 -1.24468e-02
    2 1.31012e-01 -3.19414e-02 -3.38338e-02
    1 3.38648e-01 -7.94593e-02 -9.19699e-02
    0 8.22467e-01 -1.77533e-01 -2.50000e-01
   -2 3.51392e+00 -5.24442e-01 -1.84726e+00
1 percent correction at phi/kT: 3.201
  barrier at 300 K: 0.0828 eV
Low barrier: 0.05 eV, phi/kT=1.934 at 300 K
  Richardson J: 3.2088e+06 A/cm2
  Fermi-Dirac J: 3.0997e+06 A/cm2
  relative correction: -3.399 %
  leading term -x/4: -3.614 %
Neglected effects at 300 K, separate estimates:
  image lowering: 0.0248 eV, J factor 2.61
  sharp-triangle WKB tunnelling / thermionic J: 0.68
  metal band depth (rough): 5.0 eV
  abrupt-step J factor (no metal transverse energy): 0.38
  two valleys only, J factor: 0.185
  nonparabolicity (rough): 0.5 /eV
  nonparabolic J change: +2.59 %
  emission velocity: 5.05e+06 cm/s
  drift velocity (rough): 1.0e+07 cm/s
  drift-limited J factor: 0.66
  barrier 0.01 eV lower, J factor: 1.472
  0.30 eV: Boltzmann n=2.50e+14 cm-3, Debye 258 nm
  0.05 eV: Boltzmann n=3.97e+18 cm-3, Debye 2.05 nm
  field / rough breakdown field (0.3 MV/cm): 0.17
tests ok
```
